# Diffusive screening in Ostwald ripening: the square-root correction for small volume fraction

Silicon nanocrystals embedded in a memory oxide exchange dissolved silicon through the oxide during an anneal: small crystals dissolve and large ones grow. When the crystals fill a small volume fraction $\phi$, each one feels the others as a diffuse background of sources and sinks. This background adds a correction of order $\phi^{1/2}$ to the coarsening rate, which is derived below for spherical grains in any dilute matrix.

## 1. Premises and conventions

- The grains are spheres with fixed centres. $R$ is the grain radius, $N$ the number of grains per volume, and $\langle\cdot\rangle$ an average over all grains. The volume fraction is $\phi=\frac{4\pi}{3}N\langle R^3\rangle$.
- A grain consists of solute atoms of volume $\Omega$ each. The matrix holds $c$ solute atoms per volume with $\Omega c\ll 1$, and the diffusion coefficient $D$ is constant.
- The matrix at a grain surface is in local equilibrium. For a dilute ideal solution and an isotropic interface energy $\gamma$, the linearised Gibbs–Thomson relation is
$$c_R=c_e\left(1+\frac{\ell}{R}\right),\qquad \ell=\frac{2\gamma\Omega}{k_BT},$$
where $c_e$ is the solubility at a flat interface.
- Diffusion is quasi-steady: the concentration field adjusts fast compared with the change of the radii.
- Grain positions are random and uncorrelated with grain sizes. Around a chosen grain, the other grains are replaced by a uniform medium that begins at its surface.
- The ripening is late: the supersaturation holds a vanishing share of the solute, so $\phi$ is constant, and the size distribution keeps its shape when sizes are measured in units of a growing critical radius $R^*$.
- At its upper edge, the size distribution falls off faster than any power of the distance to the edge. This condition selects the Lifshitz–Slyozov–Wagner (LSW) type of solution.

## 2. The screened concentration field

Let $\bar c(\mathbf r)$ be the concentration of the medium. Suppose that a grain of radius $R$ sitting in it takes up solute atoms at the rate
$$J=4\pi DR(1+\kappa R)(\bar c-c_R),$$
with a constant $\kappa$ still to be found. The form will be confirmed at the end of this section. Steady diffusion balances the uptake of all grains:
$$D\nabla^2\bar c=N\langle J\rangle .$$
The right side is linear in $\bar c$, so the balance can be written as
$$\nabla^2\bar c=\kappa^2(\bar c-c_\infty),$$
provided that
$$\kappa^2=4\pi N\langle R(1+\kappa R)\rangle,\qquad c_\infty=\frac{\langle R(1+\kappa R)c_R\rangle}{\langle R(1+\kappa R)\rangle}.$$

Now take one grain of radius $R$ at the origin. The spherically symmetric solution that equals $c_R$ at $r=R$ and tends to $c_\infty$ far away is
$$\bar c(r)=c_\infty+(c_R-c_\infty)\frac{R}{r}\,e^{-\kappa(r-R)} .$$
The disturbance made by the grain is thus screened over the length $1/\kappa$. Its gradient at the surface is
$$\left.\frac{d\bar c}{dr}\right|_{R}=\frac{(c_\infty-c_R)(1+\kappa R)}{R}.$$
Multiplication by $4\pi R^2D$ gives the uptake $4\pi DR(1+\kappa R)(c_\infty-c_R)$. This is the form supposed at the start, with the background value $c_\infty$, so the scheme is self-consistent.

For small $\kappa R$ the screening constant becomes, to leading order,
$$\kappa^2=4\pi N\langle R\rangle .$$

## 3. The growth law

Each atom taken up adds the volume $\Omega$, hence $4\pi R^2\,dR/dt=\Omega J$. Define the critical radius $R^*$ by $c_\infty=c_e(1+\ell/R^*)$. Then
$$c_\infty-c_R=c_e\ell\left(\frac1{R^*}-\frac1R\right),$$
and the growth law is
$$\frac{dR}{dt}=\frac{A}{R}(1+\kappa R)\left(\frac1{R^*}-\frac1R\right),\qquad A=\Omega c_eD\ell .$$
A grain with $R>R^*$ grows and one with $R<R^*$ shrinks. Screening multiplies both rates by $1+\kappa R$, because it steepens the gradient at the surface.

Introduce the scaled size $z=R/R^*$ and the screening parameter $b=\kappa R^*$. The growth law reads
$$\frac{dR}{dt}=\frac{A}{R^{*2}}\,w(z),\qquad w(z)=\frac{(1+bz)(z-1)}{z^2}.$$

The definition of $c_\infty$ makes the average uptake at $\bar c=c_\infty$ vanish. Since $J\propto R^2\,dR/dt$, this means $\langle z^2w\rangle=0$, or
$$\langle(1+bz)(z-1)\rangle=0. \tag{1}$$
It is the statement that the total grain volume is conserved.

## 4. The scaled size distribution

Let $n(R,t)\,dR$ be the number of grains per volume with radii in $dR$. Grains move along the size axis with speed $dR/dt$ and leave it at $R=0$, so
$$\frac{\partial n}{\partial t}+\frac{\partial}{\partial R}\left(n\frac{dR}{dt}\right)=0 .$$
For a distribution of fixed shape, constant $\phi$ requires $N\propto R^{*-3}$. Therefore
$$n=\frac{C}{R^{*4}}\,g(z),\qquad \int g\,dz=1,$$
with a constant $C$. The scaled moments are then constant in time, and so is $b$, because
$$b^2=4\pi NR^{*2}\langle R(1+\kappa R)\rangle=3\phi\,\frac{\langle z\rangle+b\langle z^2\rangle}{\langle z^3\rangle}.$$

Inserting $n$ into the continuity equation leaves a time-independent equation if
$$\nu=\frac{R^{*2}}{A}\frac{dR^*}{dt}$$
is constant. The terms are
$$-4\nu g-\nu zg'+(gw)'=0 .$$
With $G(z)=w(z)-\nu z$ this is
$$(gG)'=3\nu g. \tag{2}$$

Let $S(z)$ be the fraction of grains with scaled size above $z$, so that $g=-S'$ and $S(0)=1$. At the upper end of the distribution $gG$ must tend to zero, since a nonzero limit would make $g$ non-integrable there. Integrating (2) from $z$ to the upper end gives $gG=-3\nu S$, hence
$$\frac{S'}{S}=\frac{3\nu}{G}. \tag{3}$$

## 5. Selection of the growth rate

Write $G=z\,[q(z)-\nu]$ with
$$q(z)=\frac{(1+bz)(z-1)}{z^3},\qquad q'(z)=\frac{3-2(1-b)z-bz^2}{z^4}.$$
For $b>0$ the numerator of $q'$ is positive at $z=0$, and its two roots have the negative product $-3/b$. It therefore has one positive root, and $q$ rises to a single maximum at
$$z_0=\frac{3}{1-b+\sqrt{1+b+b^2}},$$
then falls towards zero. Three cases follow.

1. **$\nu>q(z_0)$.** $G$ is negative for all $z$ and approaches $-\nu z$ at large $z$. Equation (3) gives $S\propto z^{-3}$ and $g\propto z^{-4}$ there, so $\langle z^3\rangle$ diverges. This contradicts a finite grain volume.
2. **$\nu<q(z_0)$.** $G$ first vanishes at some $z_1<z_0$ with positive slope. Equation (3) gives $S\propto(z_1-z)^{3\nu/G'(z_1)}$, a power-law edge, which the last premise excludes.
3. **$\nu=q(z_0)$.** $G$ has a double zero at $z_0$. Then $1/G$ diverges as $-1/(z_0-z)^2$ times a positive constant, and $S$ vanishes as an exponential of $-1/(z_0-z)$ times a power. This meets the premise.

No grains lie above the first zero of $G$. Between two zeros with $G>0$, the product $gG$ would have to increase while being zero at both ends. In a range with $G<0$ that extends to infinity, the inadmissible $z^{-4}$ tail returns.

The rate is therefore $\nu=q(z_0)$. At $b=0$ one finds $z_0=3/2$ and $\nu=4/27$. For the first-order change, $q'(z_0)=0$ means that the shift of $z_0$ does not contribute, so
$$\left.\frac{d\nu}{db}\right|_{b=0}=\left.\frac{z-1}{z^2}\right|_{z=3/2}=\frac29 .$$
Hence, to first order,
$$\nu=\frac{4}{27}\left(1+\frac32b\right).$$
The definition of $\nu$ integrates to
$$R^{*3}(t)-R^{*3}(0)=3\nu At=\frac{4A}{9}\left(1+\frac32b\right)t .$$
At long times the initial term drops out of the ratio to the unscreened case. For the same $A$ and $t$, the critical radius is then larger by the cube root of $1+\frac32b$, which is $1+\frac12b$ to first order.

## 6. Moments of the unscreened distribution

The first-order coefficients require moments at $b=0$. There
$$G=-\frac{4}{27}\,\frac{(z-\frac32)^2(z+3)}{z^2},$$
and (3) becomes
$$\frac{S'}{S}=-\frac{3z^2}{(\frac32-z)^2(z+3)}
=-\frac{4/3}{3+z}+\frac{5/3}{\frac32-z}-\frac{3/2}{(\frac32-z)^2}.$$
Integration from $S(0)=1$ yields
$$S=\left(\frac{3}{3+z}\right)^{4/3}\left(\frac{3}{3-2z}\right)^{5/3}\exp\left(-\frac{2z}{3-2z}\right),$$
and $g=-S'$ is the LSW distribution
$$g=\frac49z^2\left(\frac{3}{3+z}\right)^{7/3}\left(\frac{3}{3-2z}\right)^{11/3}\exp\left(-\frac{2z}{3-2z}\right),\qquad 0<z<\frac32 .$$

Condition (1) at $b=0$ gives $\langle z\rangle=1$. Numerical integration gives the next two moments:

| Moment at $b=0$ | Value |
|---|---|
| $m_2=\langle z^2\rangle$ | 1.046 |
| $m_3=\langle z^3\rangle$ | 1.130 |

The equation for $b^2$ in Section 4 now reduces to leading order to
$$b=\kappa R^*=\left(\frac{3\phi}{m_3}\right)^{1/2}.$$
Its relative correction is of order $b$, so it changes $b$ at order $\phi$ and leaves the $\phi^{1/2}$ term untouched.

This result also shows when the averaged medium is meaningful. To leading order $NR^{*3}=b^2/(4\pi)$, so the mean number of grains in a sphere of radius $1/\kappa$ is
$$\frac{4\pi}{3}\frac{N}{\kappa^3}=\frac{1}{3b}.$$
It grows without bound as $\phi\to0$, so a screening sphere then contains many grains.

## 7. Mean radius and rate constant

With screening, the mean radius differs from $R^*$. Expanding condition (1),
$$\langle z\rangle-1+b\left(\langle z^2\rangle-\langle z\rangle\right)=0 .$$
The bracket is already multiplied by $b$, so its value at $b=0$ suffices:
$$\frac{\langle R\rangle}{R^*}=\langle z\rangle=1-b(m_2-1).$$
Screening favours the larger grains in the exchange, and the critical radius moves above the mean.

The mean radius at long times rises by the product of two factors,
$$\left(1+\frac b2\right)\left[1-b(m_2-1)\right]=1+b\left(\frac32-m_2\right)$$
to first order. Define the rate constant $K$ by $\langle R\rangle^3(t)-\langle R\rangle^3(0)=Kt$. Since $\langle R\rangle=\langle z\rangle R^*$ with constant $\langle z\rangle$,
$$K=3\nu A\langle z\rangle^3=K_0\left[1+3b\left(\frac32-m_2\right)\right],\qquad K_0=\frac{4A}{9}.$$

Insertion of $b=(3\phi/m_3)^{1/2}$ gives the result:

| Quantity | Factor relative to $\phi\to0$ |
|---|---|
| Critical radius $R^*$ at long times | $1+0.815\,\phi^{1/2}$ |
| Mean radius $\langle R\rangle$ at long times | $1+0.739\,\phi^{1/2}$ |
| Rate constant $K$ | $1+2.22\,\phi^{1/2}$ |

The exponent $1/2$ comes from the screening constant: $\kappa^2$ is proportional to the number of grains, while the surface gradient is enhanced in proportion to $\kappa$. The cube law in time is retained, because $b$ is constant at fixed $\phi$.

## 8. Illustration: nanocrystals in a silicon-rich memory oxide

Consider a model oxide layer with spherical silicon nanocrystals that exchange dissolved excess silicon. The size distribution is taken to have its scaled shape from the start of the anneal. The assumed parameters describe the model, and the results below belong to it.

| Quantity | Value | Status |
|---|---|---|
| Temperature $T$ | 1400 K | given |
| Anneal time $t$ | 36000 s | given |
| Volume fraction $\phi$ | 0.001 | given |
| Initial mean radius | 4 nm | given |
| Interface energy $\gamma$ | 0.1 J/m² | assumed |
| Atomic volume $\Omega$ | 0.02 nm³ | assumed |
| Solubility $c_e$ | 5 × 10¹⁸ cm⁻³ | assumed |
| Diffusion coefficient $D$ | 10⁻¹¹ cm²/s | assumed |
| Layer thickness | 2000 nm | assumed |

**Capillarity.** The capillary length is $\ell=2\gamma\Omega/(k_BT)$ = 0.207 nm, less than a tenth of the initial mean radius. The kinetic coefficient is $A=\Omega c_eD\ell$ = 0.0207 nm³/s, and the unscreened rate constant is $K_0=4A/9$ = 0.00920 nm³/s.

**Screening.** The screening parameter is $b=(3\phi/m_3)^{1/2}$ = 0.0515. The screening length $R^*/b$ is 77.8 nm at the start and 145 nm at the end, less than a tenth of the layer thickness. A screening sphere contains 6.5 grains on average.

**Premises.** At the start, the supersaturation holds less than one hundredth as much silicon as the grains, since $\Omega c_e\ell/R^*<\phi/100$. The medium relaxes in the time $1/(D\kappa^2)$ = 6.1 s, less than one hundredth of the initial coarsening time $R^*/(dR^*/dt)$.

**Result.** The rate constant rises by the factor 1.070 to $K$ = 0.00984 nm³/s. From $\langle R\rangle^3(t)=\langle R\rangle^3(0)+Kt$, the final mean radii are:

| Model | Final mean radius |
|---|---|
| Without screening | 7.34 nm |
| With screening | 7.48 nm |

With screening, the radius of the first row is reached after 3.36 × 10⁴ s instead of 36000 s. In this model, an anneal that aims at a fixed mean crystal radius is therefore shortened by 6.6 percent.